# Fastest-Growing Ripple Wavelength on an Ion-Eroded Surface

## 1. Definitions and conventions

The height $h(x,t)$ is measured outward from the solid, and ripples vary along $x$ only. Subscripts $x$ and $t$ denote derivatives. Write $s=h_x$ for the slope and $c=h_{xx}$; a trough has $c>0$. The signed curvature is $\kappa=h_{xx}/(1+h_x^2)^{3/2}$.

Erosion lowers the surface at the vertical speed $R(s,c)$. Material also flows in a layer of thickness $d$ and viscosity $\eta$ created by the ions, driven by the surface energy $\gamma$. The wavenumber is $q=2\pi/\lambda$, and a positive growth rate $\sigma$ means growth. Lengths are in nm and times in s, so $\nu$ has the unit nm²/s and $K$ the unit nm⁴/s.

The equation

$$h_t=-\nu h_{xx}-Kh_{xxxx},\qquad \nu>0,\quad K>0, \tag{1}$$

is already linear. Linearization belongs to the nonlinear erosion law behind it.

## 2. From the erosion law to the linear equation

**Viscous smoothing.** Take ripples long compared with $d$. Let $z$ run from the base of the layer to its surface, and let $v(z)$ be the velocity along $x$. The pressure $p$ is then nearly uniform across the layer, and $\eta v_{zz}=p_x$. With no slip at the base, $v(0)=0$, and no shear stress at the surface, $v_z(d)=0$, two integrations give

$$v=\frac{p_x}{\eta}\left(\frac{z^2}{2}-dz\right),\qquad
\int_0^d v\,dz=\frac{p_x}{\eta}\left(\frac{d^3}{6}-\frac{d^3}{2}\right)=-\frac{d^3}{3\eta}p_x .$$

The capillary pressure is $p=-\gamma\kappa$, positive under a crest, so the volume flux is $+K\kappa_x$ with

$$K=\frac{\gamma d^3}{3\eta}. \tag{2}$$

On a sloping surface the gradient is taken along the arc, which replaces $\partial_x$ by $(1+h_x^2)^{-1/2}\partial_x$. Volume conservation sets the height change equal to minus the divergence of the flux. With erosion added,

$$h_t=-R(h_x,h_{xx})-\partial_x\!\left[\frac{K}{\sqrt{1+h_x^2}}\,\partial_x\kappa\right]. \tag{3}$$

The layer thickness is held constant because the ions renew the layer as the surface recedes.

**Expansion.** A flat surface obeys $h=-R_0t$ with $R_0=R(0,0)$. Put $h=-R_0t+u$ with $u$ small. To first order,

$$R=R_0+R_su_x+R_cu_{xx},$$

with the derivatives $R_s$ and $R_c$ taken at $s=c=0$. The factor $\sqrt{1+u_x^2}$ differs from 1 only at second order, so $\kappa=u_{xx}$ at first order. The terms $-R_0$ on the two sides cancel, leaving

$$u_t=-R_su_x-\nu u_{xx}-Ku_{xxxx},\qquad \nu=R_c(0,0). \tag{4}$$

A positive $\nu$ means that troughs erode faster than crests, which deepens them.

The term $-R_su_x$ moves the pattern. Set $\xi=x-R_st$ and $u(x,t)=w(\xi,t)$. The chain rule gives $u_t=w_t-R_sw_\xi$, while $u_x=w_\xi$. The drift terms cancel, and $w_t=-\nu w_{\xi\xi}-Kw_{\xi\xi\xi\xi}$, which is equation (1).

The expansion was tested symbolically on the dimensionless law
$R=\sqrt{1+s^2}\,\cos\psi\,(1+b\sin^2\psi)(1+\ell\kappa)$, where $\psi=\theta-\arctan s$ is the local incidence angle. Equation (4) then has

$$R_s=\sin\theta(1+b\sin^2\theta)-2b\sin\theta\cos^2\theta,\qquad R_c=\ell\cos\theta(1+b\sin^2\theta).$$

For $u\propto\cos qx$ the two sides were compared at $(x,q,\theta,b,\ell,K)=(0.3,0.7,1,2,0.4,1.3)$, $(1.9,1.1,0.4,0.5,1.7,0.6)$ and $(-0.8,0.5,0.2,3,0.9,2.2)$. The largest difference was $5\times10^{-17}$, which is rounding error.

## 3. The fastest-growing wavelength

Insert $w=a\,e^{iq\xi+\sigma t}$. Two space derivatives give $(iq)^2=-q^2$ and four give $(iq)^4=+q^4$, hence

$$\sigma(q)=\nu q^2-Kq^4. \tag{5}$$

Complete the square in $q^2$:

$$\sigma=-K\left(q^4-\frac{\nu}{K}q^2\right)
=\frac{\nu^2}{4K}-K\left(q^2-\frac{\nu}{2K}\right)^2. \tag{6}$$

Since $K>0$, the last term is never positive, and it vanishes at $q_*^2=\nu/(2K)$. This is therefore the global maximum:

$$\boxed{\lambda_*=\frac{2\pi}{q_*}=2\pi\sqrt{\frac{2K}{\nu}}},\qquad
\sigma_*=\frac{\nu^2}{4K}. \tag{7}$$

The growth rate is zero at $q^2=\nu/K$, so the neutral wavelength is $\lambda_c=2\pi\sqrt{K/\nu}=\lambda_*/\sqrt2$. Shorter ripples decay and longer ones grow. Very long ripples grow slowly, because $\sigma\approx\nu q^2$.

Both sign conditions matter. If $\nu\le0$ and $K>0$, every ripple decays. If $K=0$ and $\nu>0$, the rate rises without limit as the wavelength shrinks, and no wavelength is selected.

**Finite length.** On a periodic surface of length $L$, the allowed wavenumbers are $q_n=2\pi n/L$. By (6), the fastest of them has $q_n^2$ nearest to $q_*^2$. If $L<\lambda_c$, nothing grows.

**Two surface directions.** With coefficients $\nu_x>\nu_y$, $\nu_x>0$ and isotropic smoothing,

$$\sigma=\nu_xq_x^2+\nu_yq_y^2-K(q_x^2+q_y^2)^2\le\nu_xq^2-Kq^4,\qquad q^2=q_x^2+q_y^2.$$

Equality holds for $q_y=0$, so the fastest ripple varies along $x$ and (7) applies with $\nu=\nu_x$. If $\nu_x=\nu_y$, the linear equation selects a wavelength but no direction.

## 4. How sharply the wavelength is selected

An amplitude grows as $e^{\sigma t}$, so the power spectrum is $P(q,t)=P_0(q)e^{2\sigma t}$. For white initial roughness, $P_0$ is constant and the peak lies at $q_*$ for all $t>0$. From (6), half the peak power is reached when $2Kt(q^2-q_*^2)^2=\ln2$. Because $Kq_*^4=\sigma_*$,

$$\frac{q}{q_*}=\sqrt{1\pm\sqrt{\frac{\ln2}{2\sigma_*t}}}. \tag{8}$$

The lower edge exists when $2\sigma_*t>\ln2$.

If $P_0$ varies with $q$, the peak satisfies $(\ln P_0)'+2t\sigma'=0$. Near $q_*$, $\sigma'\approx\sigma''(q_*)\,\delta q$, with $\sigma''(q_*)=2\nu-12Kq_*^2=-4\nu$. The shift is therefore $\delta q\approx(\ln P_0)'/(8\nu t)$. For $P_0\propto q^{-2}$, $(\ln P_0)'=-2/q_*$. Since $\nu q_*^2=2\sigma_*$, the relative shift is $\delta q/q_*\approx-1/(8\sigma_*t)$.

## 5. Worked example: amorphised carbon

The parameters are rough values for carbon under an argon beam of about 1 keV near room temperature: $\nu=0.3$ nm²/s, $d=2$ nm, $\gamma=1$ J/m² and $\eta=2.5\times10^8$ Pa s. The coefficient $\nu$ is an input; no collision calculation stands behind it. Divided by the recession speed found below, 0.050 nm/s, it gives a length of 6 nm, three times the layer depth. That is more than curvature-dependent sputtering alone can be expected to supply. The value is therefore read as an effective coefficient that includes atoms displaced along the surface by the ions. Their flux depends on the local slope, so its divergence also gives a term in $h_{xx}$, and equation (1) keeps its form. If that flux varies as $\sin\psi\cos\psi$ with the local incidence angle $\psi$, the term raises $\nu$ for incidence beyond 45° from the normal, as here, and lowers it below 45°. The beam flux, measured across the beam, is $10^{15}$ ions/(cm² s), or 10 ions/(nm² s), at 60° from the normal. Fluences below are measured in the same way; per unit of surface area they are half as large.

Since $\gamma/(3\eta)=1.333\times10^{-9}$ m/s $=1.333$ nm/s,

$$K=1.333\times2^3=10.67\ \text{nm}^4/\text{s},\qquad
\lambda_*=2\pi\sqrt{\frac{2\times10.67}{0.3}}=53.0\ \text{nm}.$$

The neutral wavelength is 37.5 nm. The growth rate is $\sigma_*=0.3^2/(4\times10.67)=2.11\times10^{-3}$ s⁻¹, so the amplitude grows by a factor $e$ in 474 s, or $4.7\times10^{17}$ ions/cm².

An exposure of 2400 s gives $\sigma_*t=5.06$ and an amplitude gain of 158. Equation (8) puts the half-power band at 47.2 to 61.7 nm: even after five growth times the pattern contains a spread of wavelengths. An initial spectrum $\propto q^{-2}$ would move the peak to a wavelength about 3% longer.

With one sputtered atom per ion and a volume of 0.00997 nm³ per atom (density 2 g/cm³), the recession speed is $10\times\cos60^\circ\times0.00997=0.050$ nm/s. The exposure removes about 120 nm.

## 6. Implementation on a mesh

Let the second derivative be the central difference with spacing $\Delta$, and the fourth derivative its square. On a Fourier mode,

$$q^2\ \longrightarrow\ Y=\frac{4}{\Delta^2}\sin^2\frac{q\Delta}{2}.$$

The discrete rate $\nu Y-KY^2$ peaks at $Y=q_*^2$, that is, at $q=(2/\Delta)\arcsin(q_*\Delta/2)$. Since $\arcsin y\approx y+y^3/6$, this is $q\approx q_*[1+(q_*\Delta)^2/24]$. The mesh therefore makes the wavelength slightly too short.

This was tested by diagonalizing the difference operator on a periodic length of 2000 nm and evolving an impulse, which contains all modes equally, for 2400 s. The spectral peak lay at 52.48 nm for $\Delta=4$ nm and at 52.86 nm for $\Delta=2$ nm, against 52.98 nm from (7). With $q_*=0.1186$ nm⁻¹, the predicted shifts are 0.9% and 0.2%, as found. The finer mesh gave a half-power band of 47.1 to 61.5 nm. On a ring of 128 points, a single ripple began to grow at a length of 37.46 nm, against $\lambda_c=37.47$ nm.

For explicit Euler steps $\delta t$, a mode is multiplied by $1+\sigma\,\delta t$ per step. A decaying mode must not be amplified, so $\delta t\le2/|\sigma|$ for the most strongly damped one. That mode has $Y=4/\Delta^2$ when the mesh resolves the ripple well, giving

$$\delta t\le\frac{2}{16K/\Delta^4-4\nu/\Delta^2}.$$

For $\Delta=2$ nm this is about 0.19 s. Evolving each Fourier mode by its factor $e^{\sigma t}$ avoids the restriction.

## 7. Where the linear equation stops

Expanding $R$ further produces, among other quadratic terms, $(g/2)u_x^2$ with $g=-R_{ss}(0,0)$. To see its effect alone, take $u=A\cos q_*x+B\cos2q_*x$ in the drifting frame. Then

$$\frac g2u_x^2=\frac{gq_*^2A^2}{4}(1-\cos2q_*x)+gq_*^2AB(\cos q_*x-\cos3q_*x)+O(B^2),$$

from $\sin^2y=(1-\cos2y)/2$ and $2\sin y\sin2y=\cos y-\cos3y$. The constant part only changes the mean height. The second harmonic has linear rate $4\nu q_*^2-16Kq_*^4=8\sigma_*-16\sigma_*=-8\sigma_*$. Thus

$$\dot A=\sigma_*A+gq_*^2AB,\qquad \dot B=-8\sigma_*B-\tfrac14gq_*^2A^2.$$

To leading order $A^2$ grows as $e^{2\sigma_*t}$, and the forced $B$ grows with it. Setting $\dot B=2\sigma_*B$ gives $B=-gq_*^2A^2/(40\sigma_*)$. With $q_*^2/\sigma_*=2/\nu$,

$$\frac{\dot A}{A}=\sigma_*\left[1-\frac1{10}\left(\frac{gA}{\nu}\right)^2\right]. \tag{9}$$

As an illustration, take $|g|$ equal to the recession speed, 0.05 nm/s. A numerical integration of (1) with this quadratic term, on one period with 24 points, started from $A=0.3$ nm. At $A=1.99$ nm the growth rate had fallen by 1.095% relative to $\sigma_*$; equation (9) gives 1.093%.

The loss scales as $g^2$, so it depends strongly on the erosion law. For the law tested in Section 2, at $\theta=60^\circ$ with $b=2$, $g$ is 3.2 times the recession speed, and (9) gives a loss of about 11% at the same amplitude. Nor does (9) bound the error of the full law. At that amplitude the greatest slope of the fundamental is 0.24, and geometric factors such as $(1+h_x^2)^{-3/2}$ bring corrections of order $0.24^2\approx6\%$, which were not computed. Other quadratic terms, such as $-R_{sc}u_xu_{xx}$, were left out as well, so no error level is established for the linear equation at this amplitude. With a gain of 158, an amplitude of 2 nm is reached within the exposure if the initial component at $q_*$ exceeds about 0.013 nm.

## 8. Finite depth of the flowing layer

Equation (2) requires $Q=qd\ll1$. Here $q_*d=0.237$, so the correction is worth finding. Let the vertical velocity be $W(z)e^{iqx}$ and the surface displacement $a\,e^{iqx}$. Incompressibility gives the horizontal velocity $iW'/q$, and the horizontal force balance gives $p=\eta(W'''-q^2W')/q^2$. The vertical balance $p'=\eta(W''-q^2W)$ then becomes

$$W''''-2q^2W''+q^4W=0 .$$

At the base $W=W'=0$. At the surface, zero shear stress requires $W''+q^2W=0$. The normal stress $-p+2\eta W'=-\gamma q^2a$ requires $W'''-3q^2W'=\gamma q^4a/\eta$.

With $Z=qz$, the solution obeying the base conditions is $W=\alpha(\sinh Z-Z\cosh Z)+\beta Z\sinh Z$. Write $S=\sinh Q$ and $C=\cosh Q$. Zero shear gives $-2QC\alpha+2(C+QS)\beta=0$, so $\alpha=m(C+QS)$ and $\beta=mQC$. The normal condition becomes

$$m\left[(C+QS)(2QS-2C)-2Q^2C^2\right]=-2m(C^2+Q^2)=\frac{\gamma qa}{\eta},$$

where $C^2-S^2=1$ was used. At the surface, $W=m[(C+QS)(S-QC)+Q^2SC]=m(SC-Q)$. The damping rate $D=-W/a$ is therefore

$$D(q)=\frac{\gamma q}{2\eta}\,\frac{SC-Q}{C^2+Q^2}
=\frac{\gamma q}{2\eta}\,\frac{\sinh2Q-2Q}{\cosh2Q+1+2Q^2}. \tag{10}$$

For small $Q$ the numerator is $\tfrac43Q^3(1+Q^2/5)$ and the denominator $2(1+2Q^2)$, so $D\approx Kq^4(1-\tfrac95Q^2)$. A direct numerical solution of the boundary-value problem at $Q=0.05$ gave the coefficient 1.792, close to $9/5$.

The damping is weaker than $Kq^4$, which favours shorter ripples. With the corrected damping and $y=q^2$, the maximum satisfies $\nu-2Ky+\tfrac{27}{5}Kd^2y^2=0$. Its first-order solution is $y=q_*^2(1+\tfrac{27}{10}q_*^2d^2)$. As $(q_*d)^2=0.056$, $y$ rises by 15%. Since $\lambda\propto y^{-1/2}$, the wavelength falls, to first order, by half of that, about 8%. Maximizing $\nu q^2-D(q)$ with the full damping gives 48.7 nm, a fall of 8.0%, with $\nu$ held fixed.

The search must stay near $q_*$; here it ran from $q_*/2$ to $2q_*$. At large $Q$, $D\approx\gamma q/(2\eta)$ grows more slowly than $\nu q^2$, and a false instability appears below about 0.9 nm, where neither continuum term is valid.

## 9. Thermal diffusion and the real case

Thermal surface diffusion also produces a fourth derivative. For atomic volume $\Omega$, site density $n$ and diffusivity $D_s$, the chemical potential is $-\gamma\Omega h_{xx}$ at small slope. The atom flux is $(nD_s\gamma\Omega/k_BT)h_{xxx}$. Multiplying its divergence by $-\Omega$ gives $h_t=-K_{\rm th}h_{xxxx}$, with

$$K_{\rm th}=\frac{nD_s\gamma\Omega^2}{k_BT}.$$

With $n=\Omega^{-2/3}$, a rough effective barrier of 1 eV and a prefactor of $10^{-3}$ cm²/s, $K_{\rm th}\approx8\times10^{-7}$ nm⁴/s at 300 K, negligible beside 10.67 nm⁴/s. The two become equal near 530 K, a temperature that depends strongly on the assumed barrier. The total $K$ would then be doubled and $\lambda_*$ multiplied by $\sqrt2$, other parameters being fixed.

The mechanisms respond differently to flux. If $\nu$ and $1/\eta$ are both proportional to flux, viscous smoothing leaves $\lambda_*$ independent of flux. If thermal diffusion dominates and $K_{\rm th}$ does not depend on flux, $\lambda_*$ varies as flux to the power $-1/2$.

The wavelength found here follows from the chosen inputs and is not a prediction for a particular carbon sample. Both $\nu$ and the viscosity under the beam are rough: $\lambda_*\propto(\nu\eta)^{-1/2}$, so a fourfold error in either one changes the wavelength by a factor of two. Correcting the thin-layer assumption moves the result from 53 to 49 nm. The finite size of the collision cascade also corrects $\nu q^2$ when the wavelength is not very long; the size of that correction was not calculated. The numerical output below lists the values to more digits than these rough inputs can support physically.

## Table of computed values

```
Input nu: 0.30 nm^2/s
Input layer depth: 2.0 nm
Input surface energy: 1.0 J/m^2
Input viscosity under beam: 2.50e+08 Pa s
Input beam flux: 1.0e+15 ions/(cm^2 s)
Input incidence angle: 60 degrees
Input sputter yield: 1.0 atoms/ion
Input carbon density: 2.0 g/cm^3
Input exposure time: 2400 s
Smoothing coefficient K: 10.667 nm^4/s
Fastest wavenumber q*: 0.1186 1/nm
Fastest wavelength, formula: 52.98 nm
Fastest wavelength, mesh 4 nm: 52.48 nm
Fastest wavelength, mesh 2 nm: 52.86 nm
Mesh shift, 4 to 2 nm: 0.38 nm
Neutral wavelength, formula: 37.47 nm
Neutral wavelength, ring test: 37.46 nm
Largest growth rate, formula: 2.1094e-03 1/s
Largest growth rate, mesh 2 nm: 2.1092e-03 1/s
Amplitude e-folding time: 474.1 s
Fluence per e-folding: 4.74e+17 ions/cm^2
E-foldings in exposure: 5.062 (no unit)
Amplitude gain in exposure: 158.0 (no unit)
Total fluence: 2.40e+18 ions/cm^2
Half-height band, short end: 47.17 nm
Half-height band, long end: 61.66 nm
Band from mesh 2 nm, short end: 47.07 nm
Band from mesh 2 nm, long end: 61.52 nm
Volume per carbon atom: 0.00997 nm^3
Recession speed, also size of g: 0.0499 nm/s
Eroded depth in exposure: 119.7 nm
Nonlinear run, final amplitude: 1.989 nm
Growth-rate loss there, run: 1.095 %
Growth-rate loss there, formula: 1.093 %
Amplitude scale nu/g: 6.02 nm
Peak slope at final amplitude: 0.236 (no unit)
q* times layer depth: 0.237 (no unit)
Square of q* times depth: 0.0562 (no unit)
Thin-layer correction coefficient: 1.792 (no unit)
Wavelength with finite-depth flow: 48.72 nm
Change from finite depth: -8.0 %
Input thermal barrier: 1.0 eV
Input diffusion prefactor: 1.0e-03 cm^2/s
Input temperature: 300 K
Thermal K at that temperature: 8.23e-07 nm^4/s
Temperature where thermal K = K: 534 K
Linearization error, symbolic test: 4.8e-17 (no unit)
```
